# Planar dechannelling from a transverse-energy Fokker-Planck equation with an absorbing boundary: verification in Python

```python
"""Planar dechannelling: transverse-energy Fokker-Planck equation with absorption.

Result under test: for weak noise the density g(E, z) of transverse energy E obeys
    dg/dz = d/dE [ F(E) d/dE (g / Omega(E)) ],   g / Omega = 0 at E = Ec,
    Phi = 2 int sqrt(E-U) dx,  Omega = dPhi/dE,  F = 2 int h sqrt(E-U) dx,
with integrals between turning points. U(x): planar potential, x from mid-channel;
h(x): mean gain of transverse energy per unit depth; z: depth; Ec = U(xc).
Stochastic trajectories use x' = w/sqrt(E0), w' = -U'/(2 sqrt(E0)) + sqrt(h) noise,
where w = angle * sqrt(E0), so that E = w^2 + U(x). Units: eV and angstrom.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import jn_zeros

# ---------- inputs: 2 MeV protons along (110) planes of silicon, rough values
E0 = 2.0e6
Z2 = 14
lattice = 5.43
u_thermal = 0.075
mean_excitation = 173.0
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
mass_ratio = sc.m_e / sc.m_p
spacing = lattice / np.sqrt(8)
half = spacing / 2
atom_density = 8 / lattice**3
plane_density = atom_density * spacing
screen = 0.8853 * bohr / Z2**(1 / 3)
alpha = np.array([0.10, 0.55, 0.35])
beta = np.array([6.0, 1.2, 0.3])
k = beta / screen
x_crit = half - screen
strength = 2 * np.pi * Z2 * e2 * plane_density * screen


def potential(x):
    return sum(strength * a / b * (np.cosh(q * x) - 1) / np.sinh(q * half)
               for a, b, q in zip(alpha, beta, k))


def slope(x):
    return sum(strength * a / b * q * np.sinh(q * x) / np.sinh(q * half)
               for a, b, q in zip(alpha, beta, k))


def electron_density(x):
    return Z2 * plane_density / (2 * screen) * sum(
        a * b * np.cosh(q * x) / np.sinh(q * half)
        for a, b, q in zip(alpha, beta, k))


def nuclear_density(x):
    norm = plane_density / (np.sqrt(2 * np.pi) * u_thermal)
    return norm * (np.exp(-(half - x)**2 / (2 * u_thermal**2))
                   + np.exp(-(half + x)**2 / (2 * u_thermal**2)))


E_crit = float(potential(x_crit))


def binding_ratio(energy):
    return mean_excitation / (4 * mass_ratio * energy)


def electron_log(energy):
    r = binding_ratio(energy)
    return 0.5 * (1 - r) * np.log(1 / r)


def hard_radius(energy):
    return Z2 * e2 / np.sqrt(energy * E_crit)


def heating(x, energy=E0, log_e=None, nuclear=1.0):
    log_e = electron_log(energy) if log_e is None else log_e
    log_n = np.log(screen / hard_radius(energy))
    return np.pi * e2**2 / energy * (
        electron_density(x) * log_e
        + nuclear * Z2**2 * nuclear_density(x) * log_n)


# ---------- orbit integrals and finite-volume solver
nodes, weights = np.polynomial.legendre.leggauss(96)
phase = (nodes + 1) * np.pi / 4
phase_weight = weights * np.pi / 4


def turning_point(pot, energy, x_max):
    low = np.zeros_like(energy)
    high = np.full_like(energy, x_max)
    for _ in range(55):
        mid = (low + high) / 2
        below = pot(mid) < energy
        low = np.where(below, mid, low)
        high = np.where(below, high, mid)
    return (low + high) / 2


def orbit_integrals(pot, heat, energy, x_max):
    """Return Phi(E), F(E) and the turning point."""
    energy = np.atleast_1d(np.asarray(energy, float))
    xt = turning_point(pot, energy, x_max)
    x = xt[:, None] * np.sin(phase)
    root = np.sqrt(np.maximum(energy[:, None] - pot(x), 0))
    measure = 4 * xt[:, None] * np.cos(phase) * phase_weight * root
    return measure.sum(1), (measure * heat(x)).sum(1), xt


def solve(pot, heat, x_max, cells=400):
    """Decay rates, amplitudes of the survival curve, lowest mode g/Omega, faces."""
    faces = np.linspace(0, float(pot(x_max)), cells + 1)
    phi, flux, xt = orbit_integrals(pot, heat, faces, x_max)
    volume = np.diff(phi)
    link = flux / (faces[1] - faces[0])
    link[0] = 0.0
    link[-1] *= 2
    diagonal = (link[:-1] + link[1:]) / volume
    off = -link[1:-1] / np.sqrt(volume[:-1] * volume[1:])
    rates, vectors = eigh_tridiagonal(diagonal, off)
    start = np.diff(xt) / (xt[-1] - xt[0])
    amplitudes = (vectors.T @ (start / np.sqrt(volume))) * (
        vectors.T @ np.sqrt(volume))
    return rates, amplitudes, vectors[:, 0] / np.sqrt(volume), faces


def survival(solution, depth):
    return np.exp(-np.outer(depth, solution[0])) @ solution[1]


# ---------- tests of the potential, the density and the heating rate
def plane_sum(x):
    total = 0.0
    for n in range(-8, 8):
        s = abs(x - (n + 0.5) * spacing)
        total += plane_density * quad(
            lambda R: 2 * np.pi * Z2 * e2 * np.sum(alpha * np.exp(-k * R)),
            s, s + 12.0, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    return total


for x_test in (0.4, x_crit):
    direct = plane_sum(x_test) - plane_sum(0.0)
    assert abs(direct / potential(x_test) - 1) < 1e-5
    step = 1e-3
    curvature = (potential(x_test + step) - 2 * potential(x_test)
                 + potential(x_test - step)) / step**2
    assert abs(curvature / (4 * np.pi * e2 * electron_density(x_test)) - 1) < 1e-3

r0 = binding_ratio(E0)


def log_integral(scatter_factor):
    # y is momentum transfer over its largest value 2 m v
    def integrand(t):
        y = np.exp(t)
        return scatter_factor(y) * (1 - (max(r0, y * y) / y)**2)
    cut = 0.5 * np.log(r0)
    return (quad(integrand, np.log(r0), cut)[0] + quad(integrand, cut, 0)[0])


assert abs(log_integral(lambda y: min(1, y * y / r0)) / electron_log(E0) - 1) < 1e-6
log_oscillator = log_integral(lambda y: 1 - np.exp(-y * y / r0))

impulse = quad(lambda t: (1 + t * t)**-1.5, -np.inf, np.inf)[0]
b_hard = hard_radius(E0)
per_atom = quad(lambda b: E0 * np.pi * b * (Z2 * e2 * impulse / (2 * E0 * b))**2,
                b_hard, screen)[0]
nuclear_part = heating(x_crit) - heating(x_crit, nuclear=0.0)
assert abs(per_atom * nuclear_density(x_crit) / nuclear_part - 1) < 1e-6

# ---------- tests of drift and diffusion by following unperturbed orbits
for fraction in (0.3, 0.6, 0.95):
    E_test = fraction * E_crit

    def motion(s, y):
        h = heating(y[0])
        return [y[1], -slope(y[0]) / 2, h, 2 * h * y[1]**2]

    def at_turn(s, y):
        return y[1]
    at_turn.terminal = True
    at_turn.direction = -1
    orbit = solve_ivp(motion, (0, 10), [0, np.sqrt(E_test), 0, 0],
                      events=at_turn, rtol=1e-10, atol=1e-13)
    quarter = orbit.t_events[0][0]
    drift_orbit = orbit.y_events[0][0][2] / quarter
    diffusion_orbit = orbit.y_events[0][0][3] / quarter
    dE = 1e-3 * E_crit
    phi3, flux3, _ = orbit_integrals(
        potential, heating, [E_test - dE, E_test, E_test + dE], x_crit)
    omega = (phi3[2] - phi3[0]) / (2 * dE)
    assert abs(2 * quarter / omega - 1) < 1e-4
    assert abs(flux3[1] / omega / diffusion_orbit - 1) < 1e-4
    assert abs((flux3[2] - flux3[0]) / (2 * dE) / omega / drift_orbit - 1) < 1e-3
    if fraction == 0.6:
        drift_mid, diffusion_mid = drift_orbit, diffusion_orbit

# ---------- solver tests: harmonic well (Bessel zeros), grid, mean exit depth
harmonic = solve(lambda x: x * x, lambda x: 1 + 0 * x, 1.0)
bessel_rates = jn_zeros(0, 3)**2 / 4
harmonic_error = np.max(np.abs(harmonic[0][:3] / bessel_rates - 1))
assert harmonic_error < 1e-3

main = solve(potential, heating, x_crit)
rate = main[0][0]
assert abs(solve(potential, heating, x_crit, 800)[0][0] / rate - 1) < 1e-3
s_nodes = (nodes + 1) / 2
E_nodes = E_crit * s_nodes**2
phi_n, flux_n, xt_n = orbit_integrals(potential, heating, E_nodes, x_crit)
exit_quadrature = np.sum(weights * E_crit * s_nodes * phi_n / flux_n * xt_n / x_crit)
exit_modes = np.sum(main[1] / main[0])
assert abs(exit_modes / exit_quadrature - 1) < 2e-3

phi_edge, _, _ = orbit_integrals(potential, heating,
                                 [E_crit * (1 - 1e-4), E_crit], x_crit)
wavelength = 2 * np.sqrt(E0) * (phi_edge[1] - phi_edge[0]) / (1e-4 * E_crit)
epsilon = wavelength * rate


# ---------- stochastic trajectories
def trajectories(count, speedup, interval, marks, seed):
    """Survival by energy and by position; speedup shortens the wavelength only."""
    rng = np.random.default_rng(seed)
    root_E = np.sqrt(E0) / speedup
    steps = int(np.ceil(interval / (wavelength / speedup / 60)))
    dz = interval / steps
    grid = np.linspace(-half, half, 20001)
    inverse = 1 / (grid[1] - grid[0])
    pot_table = potential(grid)
    kick_table = slope(grid) * dz / (2 * root_E)
    noise_table = np.sqrt(heating(grid) * dz)
    move = 0.5 * dz / root_E
    x = x_crit * (2 * (np.arange(count) + 0.5) / count - 1)
    w = np.zeros(count)
    gap = E_crit - potential(x)
    weight = np.ones(count)
    alive = np.ones(count, bool)
    by_energy, by_position = [], []
    for _ in range(marks):
        for i in range(steps):
            x += w * move
            j = ((x + half) * inverse + 0.5).astype(np.int64)
            noise = noise_table[j]
            w_new = w - kick_table[j] + noise * rng.standard_normal(x.size)
            x += w_new * move
            j = ((x + half) * inverse + 0.5).astype(np.int64)
            gap_new = np.maximum(E_crit - w_new * w_new - pot_table[j], 0)
            spread = 0.5 * ((w + w_new) * noise)**2 + 1e-14
            # Brownian bridge: chance of no crossing of E_crit inside the step
            weight *= -np.expm1(-gap * gap_new / spread)
            w, gap = w_new, gap_new
            lost = np.flatnonzero(np.abs(x) > x_crit)
            if lost.size:
                x[lost] = 0.0
                w[lost] = 0.0
                weight[lost] = 0.0
                alive[lost] = False
            if i % 50 == 49:
                x, w, gap, weight = x[alive], w[alive], gap[alive], weight[alive]
                alive = np.ones(x.size, bool)
        by_energy.append(weight.sum() / count)
        by_position.append(alive.sum() / count)
    return np.array(by_energy), np.array(by_position)


marks = 6
interval = 0.25 / rate
depths = interval * np.arange(1, marks + 1)
theory = survival(main, depths)
n_real, n_fast = 16000, 6000
real_energy, real_position = trajectories(n_real, 1, interval, marks, 11)
fast_energy, fast_position = trajectories(n_fast, 3, interval, marks, 12)
# tolerance: four standard errors plus the first-order averaging error epsilon
tol_real = 4 * np.sqrt(0.25 / n_real) + epsilon
tol_fast = 4 * np.sqrt(0.25 / n_fast) + epsilon / 3
dev_real = np.max(np.abs(real_energy - theory))
dev_fast = np.max(np.abs(fast_energy - theory))
assert dev_real < tol_real, (dev_real, tol_real)
assert dev_fast < tol_fast, (dev_fast, tol_fast)
log_drop = np.log(real_energy[2] / real_energy[5])
rate_real = log_drop / (3 * interval)
rate_error = np.sqrt((1 / real_energy[5] - 1 / real_energy[2]) / n_real) / log_drop
assert abs(rate_real / rate - 1) < 4 * rate_error + epsilon

x_uniform = (np.arange(4000) + 0.5) / 4000 * x_crit
heat_uniform = np.mean(heating(x_uniform))
naive = solve(potential, lambda x: heat_uniform + 0 * x, x_crit)
dev_naive = np.max(np.abs(fast_energy - survival(naive, depths)))
assert dev_naive > tol_fast, (dev_naive, tol_fast)

# ---------- size of neglected effects and of modelling choices
stopping = (4 * np.pi * e2**2 * Z2 * atom_density * np.log(1 / r0)
            / (2 * E0 * mass_ratio))
energy_loss = stopping / rate
slowed = solve(potential, lambda x: heating(x, energy=E0 - energy_loss), x_crit)
no_nuclear = solve(potential, lambda x: heating(x, nuclear=0.0), x_crit)
other_log = solve(potential, lambda x: heating(x, log_e=log_oscillator), x_crit)
x_near = half - 0.8 * screen
near = solve(potential, heating, x_near)
shift = np.linspace(-6, 6, 4001) * u_thermal
gauss = np.exp(-shift**2 / (2 * u_thermal**2))
gauss /= gauss.sum()


def smeared(x):
    folded = (x + shift + half) % spacing - half
    return np.sum(gauss * potential(folded))


E_crit_warm = smeared(x_crit) - smeared(0.0)
_, nuclear_phase, _ = orbit_integrals(potential, nuclear_density, main[3], x_crit)
phi_faces, _, _ = orbit_integrals(potential, heating, main[3], x_crit)
mean_nuclear = (np.sum(main[2] * np.diff(nuclear_phase))
                / np.sum(main[2] * np.diff(phi_faces)))
hard_rate = np.pi * b_hard**2 * mean_nuclear
proton_rest = sc.m_p * sc.c**2 / sc.e
hbar_c = sc.hbar * sc.c / sc.e * 1e10
levels = np.sqrt(2 * proton_rest) * phi_edge[1] / (2 * np.pi * hbar_c)

# ---------- printed numbers
print(f"proton energy E0 = {E0:.3e} eV; lattice constant = {lattice:.2f} A")
print(f"thermal amplitude = {u_thermal:.3f} A; excitation I = {mean_excitation:.0f} eV")
print(f"plane spacing d = {spacing:.4f} A; screening length = {screen:.4f} A")
print(f"boundary xc = {x_crit:.4f} A from mid-channel")
print(f"critical energy Ec = {E_crit:.3f} eV; U at plane = {potential(half):.2f} eV")
print(f"critical angle sqrt(Ec/E0) = {1e3 * np.sqrt(E_crit / E0):.3f} mrad")
print(f"share entering below Ec = {x_crit / half:.4f}")
print(f"r = I/(2 m v^2) = {r0:.4f}; electron log = {electron_log(E0):.4f}")
print(f"hard-collision radius = {b_hard:.4f} A; "
      f"nuclear log = {np.log(screen / b_hard):.4f}")
print(f"electron density: centre {electron_density(0.0):.4f}, "
      f"xc {electron_density(x_crit):.4f} per A^3")
print(f"h at centre = {heating(0.0):.3e} eV/A")
print(f"h at xc = {heating(x_crit):.3e} eV/A, nuclear part {nuclear_part:.3e} eV/A")
print(f"at 0.6 Ec: drift {drift_mid:.3e} eV/A, diffusion {diffusion_mid:.3e} eV^2/A")
print(f"harmonic test, largest relative error of 3 rates = {harmonic_error:.1e}")
print(f"decay rate lambda1 = {rate:.4e} 1/A")
print(f"decay length = {1 / rate:.4e} A = {0.1 / rate:.0f} nm")
print(f"lambda2/lambda1 = {main[0][1] / rate:.3f}; amplitude A1 = {main[1][0]:.4f}")
print(f"mean exit depth: modes {exit_modes:.4e} A, quadrature {exit_quadrature:.4e} A")
print(f"wavelength at Ec = {wavelength:.1f} A; epsilon = {epsilon:.4f}")
print(f"trajectories: {n_real} real, {n_fast} with 3x faster oscillation")
print("depth (A) | Fokker-Planck | real, energy | real, position | fast, energy")
for row in zip(depths, theory, real_energy, real_position, fast_energy):
    print("{:.3e} | {:.4f} | {:.4f} | {:.4f} | {:.4f}".format(*row))
print(f"largest deviation, real = {dev_real:.4f} (allowed {tol_real:.4f})")
print(f"largest deviation, fast = {dev_fast:.4f} (allowed {tol_fast:.4f})")
print(f"late decay rate, real trajectories = {rate_real:.4e} 1/A "
      f"(relative standard error {rate_error:.3f})")
print(f"uniform average of h = {heat_uniform:.3e} eV/A: "
      f"decay length {1 / naive[0][0]:.3e} A")
print(f"largest deviation of that wrong average from fast run = {dev_naive:.4f}")
print(f"random stopping = {stopping:.3f} eV/A")
print(f"energy loss over one decay length = {energy_loss:.3e} eV "
      f"= {100 * energy_loss / E0:.1f} % of E0")
print(f"decay length at the reduced energy = {1 / slowed[0][0]:.3e} A")
print(f"decay length without nuclear scattering = {1 / no_nuclear[0][0]:.3e} A")
print(f"oscillator electron log = {log_oscillator:.4f}: "
      f"decay length {1 / other_log[0][0]:.3e} A")
print(f"boundary at 0.8 screening length: Ec {potential(x_near):.2f} eV, "
      f"decay length {1 / near[0][0]:.3e} A")
print(f"Ec with thermal smearing = {E_crit_warm:.3f} eV")
print(f"hard nuclear collisions: rate / lambda1 = {hard_rate / rate:.4f}")
print(f"largest single electron kick, ion at transverse rest = {E0 * mass_ratio**2:.3f} eV")
print(f"quantum levels below Ec (action / 2 pi hbar) = {levels:.1f}")
print("tests ok")
```

Printed output:

```
proton energy E0 = 2.000e+06 eV; lattice constant = 5.43 A
thermal amplitude = 0.075 A; excitation I = 173 eV
plane spacing d = 1.9198 A; screening length = 0.1944 A
boundary xc = 0.7655 A from mid-channel
critical energy Ec = 13.547 eV; U at plane = 28.51 eV
critical angle sqrt(Ec/E0) = 2.603 mrad
share entering below Ec = 0.7975
r = I/(2 m v^2) = 0.0397; electron log = 1.5491
hard-collision radius = 0.0387 A; nuclear log = 1.6132
electron density: centre 0.1861, xc 1.0020 per A^3
h at centre = 9.387e-05 eV/A
h at xc = 2.334e-03 eV/A, nuclear part 1.828e-03 eV/A
at 0.6 Ec: drift 1.710e-04 eV/A, diffusion 1.117e-03 eV^2/A
harmonic test, largest relative error of 3 rates = 1.0e-05
decay rate lambda1 = 1.3090e-05 1/A
decay length = 7.6393e+04 A = 7639 nm
lambda2/lambda1 = 5.034; amplitude A1 = 1.0146
mean exit depth: modes 7.5773e+04 A, quadrature 7.5778e+04 A
wavelength at Ec = 1705.3 A; epsilon = 0.0223
trajectories: 16000 real, 6000 with 3x faster oscillation
depth (A) | Fokker-Planck | real, energy | real, position | fast, energy
1.910e+04 | 0.7496 | 0.7506 | 0.7837 | 0.7454
3.820e+04 | 0.6024 | 0.5997 | 0.6396 | 0.6002
5.729e+04 | 0.4755 | 0.4728 | 0.5122 | 0.4789
7.639e+04 | 0.3722 | 0.3669 | 0.4054 | 0.3802
9.549e+04 | 0.2904 | 0.2872 | 0.3231 | 0.2928
1.146e+05 | 0.2263 | 0.2217 | 0.2541 | 0.2298
largest deviation, real = 0.0053 (allowed 0.0381)
largest deviation, fast = 0.0080 (allowed 0.0333)
late decay rate, real trajectories = 1.3219e-05 1/A (relative standard error 0.016)
uniform average of h = 2.447e-04 eV/A: decay length 3.889e+04 A
largest deviation of that wrong average from fast run = 0.2424
random stopping = 2.699 eV/A
energy loss over one decay length = 2.062e+05 eV = 10.3 % of E0
decay length at the reduced energy = 7.124e+04 A
decay length without nuclear scattering = 7.702e+04 A
oscillator electron log = 1.3533: decay length 8.735e+04 A
boundary at 0.8 screening length: Ec 15.65 eV, decay length 8.311e+04 A
Ec with thermal smearing = 13.963 eV
hard nuclear collisions: rate / lambda1 = 0.0060
largest single electron kick, ion at transverse rest = 0.593 eV
quantum levels below Ec (action / 2 pi hbar) = 32.2
tests ok
```
